# Oriented Surface Cells and Distinct Terminations from Miller Indices: verification in Python

```python
"""
Result under test: for coprime Miller indices H = (h, k, l) of a primitive
lattice, the extended Euclidean algorithm gives integer rows u, v, w with
u x v = H and H.w = 1, hence a primitive cell with u, v in the plane.
Lagrange-Gauss reduction makes u, v the shortest in-plane pair.  Atomic
heights are H.x modulo 1 in units of the plane spacing d; gaps between
clustered heights are the possible cuts, and cuts related by a symmetry that
keeps the outward normal are one termination.
Symbols: A = primitive vectors (rows, bohr), M = integer rows u, v, w,
x = fractional positions in A, G = reciprocal vector without 2 pi, d = 1/|G|.
Example: idealised cubic cristobalite SiO2 with straight Si-O-Si bridges.
"""
import itertools
import math
import numpy as np
from scipy.constants import physical_constants


def extended_gcd(a, b):
    """Return g >= 0, p, q with p*a + q*b = g."""
    r0, r1, p0, p1, q0, q1 = a, b, 1, 0, 0, 1
    while r1:
        quotient = r0 // r1
        r0, r1 = r1, r0 - quotient * r1
        p0, p1 = p1, p0 - quotient * p1
        q0, q1 = q1, q0 - quotient * q1
    return (r0, p0, q0) if r0 >= 0 else (-r0, -p0, -q0)


def oriented_rows(H):
    h, k, l = (int(i) for i in H)
    g, p, q = extended_gcd(h, k)
    if g == 0:
        return np.array([[1, 0, 0], [0, l, 0], [0, 0, l]])
    one, r, s = extended_gcd(g, l)
    assert one == 1, "indices must be coprime"
    return np.array([[-k // g, h // g, 0], [-p * l, -q * l, g],
                     [r * p, r * q, s]])


def nearest(value):
    """Nearest integer; a half goes down, with 1e-9 to absorb rounding noise."""
    return math.ceil(value - 0.5 - 1e-9)


def reduce_rows(M, A):
    """Shortest in-plane pair, then shortest third vector; also the history."""
    u, v, w = M.copy()
    history = []
    while True:
        U, V = u @ A, v @ A
        m = nearest(U @ V / (U @ U))
        v = v - m * u
        V = v @ A
        swap = V @ V < (U @ U) * (1 - 1e-10)
        if swap:
            u, v = v, -u
        history.append((m, bool(swap), u.tolist(), v.tolist()))
        if not swap:
            break
    plane = np.array([u, v]) @ A
    f = (w @ A) @ plane.T @ np.linalg.inv(plane @ plane.T)
    w = w - nearest(f[0]) * u - nearest(f[1]) * v
    choices = [w + i * u + j * v for i in (0, -1, 1) for j in (0, -1, 1)]
    w = min(choices, key=lambda c: round(float(np.sum((c @ A) ** 2)), 8))
    return np.array([u, v, w]), history


def find_cuts(heights, period, tolerance):
    """Cluster heights on a circle: list of (cut, gap, atoms just below)."""
    z = np.asarray(heights) % 1.0
    order = np.argsort(z, kind="stable")
    s = z[order]
    gaps = np.append(s[1:], s[0] + 1) - s
    breaks = np.flatnonzero(gaps * period > tolerance)
    cuts = []
    for n, b in enumerate(breaks):
        count = (b - breaks[n - 1] - 1) % len(s) + 1
        members = [int(order[(b - i) % len(s)]) for i in range(count)]
        cuts.append(((s[b] + gaps[b] / 2) % 1, gaps[b] * period, members))
    return cuts


def near_integer(value):
    return np.abs(value - np.round(value)) < 1e-6


def normal_shifts(M, A, x, species):
    """Height shifts of all crystal symmetries that keep the outward normal."""
    B = M @ A
    X = x @ np.linalg.inv(M)
    metric = B[:2] @ B[:2].T
    offset = B[2] @ B[:2].T @ np.linalg.inv(metric)
    shifts = set()
    for entries in itertools.product((-1, 0, 1), repeat=4):
        Q = np.array(entries).reshape(2, 2)
        if not np.allclose(Q @ metric @ Q.T, metric, atol=1e-7):
            continue
        extra = offset @ Q - offset
        if not np.all(near_integer(extra)):
            continue
        T = np.eye(3)
        T[:2, :2] = Q
        T[2, :2] = np.round(extra)
        for j in np.flatnonzero(species == species[0]):
            t = X[j] - X[0] @ T
            diff = (X @ T + t)[:, None] - X[None]
            match = np.all(near_integer(diff), axis=2)
            match &= species[:, None] == species[None]
            if np.all(match.any(axis=1)):
                shifts.add(round(float(t[2] % 1), 6) % 1)
    return sorted(shifts)


def merge_cuts(cuts, shifts):
    kept = []
    for cut in cuts:
        if not any(near_integer(cut[0] + s - other[0])
                   for other in kept for s in shifts):
            kept.append(cut)
    return kept


# Integer properties for every coprime triple in a large box
triples = [t for t in itertools.product(range(-8, 9), repeat=3)
           if math.gcd(*t) == 1]
cells = np.array([oriented_rows(t) for t in triples])
H_all = np.array(triples)
assert np.array_equal(np.cross(cells[:, 0], cells[:, 1]), H_all)
assert np.array_equal(np.einsum("nij,nj->ni", cells, H_all),
                      np.tile([0, 0, 1], (len(triples), 1)))
assert np.allclose(np.linalg.det(cells.astype(float)), 1, atol=1e-8)

# Exhaustive search on a lattice without any symmetry but inversion
A_tri = np.array([[5.0, 0.0, 0.0], [1.3, 6.1, 0.0], [-0.9, 2.2, 7.4]])
dual = np.linalg.inv(A_tri).T
searched = 0
for H in triples:
    if max(abs(i) for i in H) > 3:
        continue
    H = np.array(H)
    M, _ = reduce_rows(oriented_rows(H), A_tri)
    B = M @ A_tri
    size = np.linalg.norm(B, axis=1)
    # |n_i| = |b_i . R| <= |b_i||R| makes this box exhaustive
    N = math.ceil(size.max() * np.linalg.norm(dual, axis=1).max())
    axis = np.arange(-N, N + 1)
    n = np.stack(np.meshgrid(axis, axis, axis), axis=-1).reshape(-1, 3)
    R = n @ A_tri
    length = np.linalg.norm(R, axis=1)
    level = n @ H
    flat = (level == 0) & (length > 0)
    n_flat, l_flat = n[flat], length[flat]
    first = n_flat[np.argmin(l_flat)]
    free = np.any(np.cross(n_flat, first) != 0, axis=1)
    assert abs(l_flat.min() - size[0]) < 1e-8
    assert abs(l_flat[free].min() - size[1]) < 1e-8
    assert abs(length[level == 1].min() - size[2]) < 1e-8
    normal = np.cross(B[0], B[1])
    area = np.linalg.norm(normal)
    height = R @ normal / area
    G_size = np.linalg.norm(H @ dual)
    assert abs(height[height > 1e-7].min() - 1 / G_size) < 1e-8
    assert abs(area - abs(np.linalg.det(A_tri)) * G_size) < 1e-7
    searched += 1

# Idealised cristobalite: primitive cell and an explicit conventional crystal
bond = 3.0
a = 8 * bond / math.sqrt(3)
P2 = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
A = a / 2 * P2
sites = np.array([[0, 0, 0], [2, 2, 2], [1, 1, 1], [1, -1, -1],
                  [-1, 1, -1], [-1, -1, 1]]) / 8
species = np.array(["Si"] * 2 + ["O"] * 4)
position = a * sites
x = position @ np.linalg.inv(A)
centring = np.array([[0, 0, 0], [0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
conventional = (centring[:, None] + sites[None]).reshape(-1, 3)
boxes = np.array(list(itertools.product(range(-2, 3), repeat=3)))
crystal = a * (boxes[:, None] + conventional[None]).reshape(-1, 3)
crystal_species = np.tile(species, len(boxes) * len(centring))


def primitive_indices(H_conv):
    doubled = P2 @ np.array(H_conv)
    return doubled // math.gcd(*(int(i) for i in doubled))


def fingerprint(cut, unit, d, radius=8.0):
    """Distances and depths seen by the atoms of an explicit half-crystal."""
    rows = []
    for j in range(len(position)):
        rel = crystal - position[j]
        dist = np.linalg.norm(rel, axis=1)
        near = np.flatnonzero((dist > 0.1) & (dist < radius))
        rise = rel[near] @ unit
        top = ((cut - position[j] @ unit / d) % 1) * d
        for layer in range(math.ceil(radius / d) + 1):
            depth = top + layer * d
            seen = sorted((str(crystal_species[i]), round(float(dist[i]), 4),
                           round(float(z), 4))
                          for i, z in zip(near, rise) if z < depth)
            rows.append((str(species[j]), round(float(depth), 4), tuple(seen)))
    return tuple(sorted(rows))


def broken_bonds(cut, unit, d):
    """Si-O bonds crossing the cut per surface cell, and sum of bond heights."""
    crossing, total_height = 0, 0.0
    for j in np.flatnonzero(species == "Si"):
        rel = crystal - position[j]
        dist = np.linalg.norm(rel, axis=1)
        bonded = rel[(dist > 0.1) & (dist < 1.1 * bond)]
        assert len(bonded) == 4
        z = position[j] @ unit / d
        for rise in bonded @ unit / d:
            crossing += abs(math.floor(z + rise - cut) - math.floor(z - cut))
            total_height += abs(rise) * d
    return crossing, total_height


tolerance = 0.1
results = {}
for H_conv in [(0, 0, 1), (1, 1, 0), (1, 1, 1), (2, 1, 0), (5, 1, 7)]:
    H = primitive_indices(H_conv)
    raw = oriented_rows(H)
    M, history = reduce_rows(raw, A)
    d = 1 / np.linalg.norm(np.linalg.inv(A) @ H)
    B = M @ A
    area = np.linalg.norm(np.cross(B[0], B[1]))
    unit = np.array(H_conv) / np.linalg.norm(H_conv)
    X = x @ np.linalg.inv(M)
    assert np.allclose(X[:, 2], x @ H, atol=1e-9)
    # every atom of the explicit crystal is exactly one atom of the new cell
    diff = (crystal @ np.linalg.inv(B))[:, None] - X[None]
    match = np.all(near_integer(diff), axis=2)
    match &= crystal_species[:, None] == species[None]
    assert np.all(match.sum(axis=1) == 1)
    cuts = find_cuts(x @ H, d, tolerance)
    # planes counted directly in three periods of the explicit crystal
    z = crystal @ unit
    window = z[(z > 0.01) & (z < 0.01 + 3 * d)]
    assert len(np.unique(np.round(window, 6))) == 3 * len(cuts)
    shifts = normal_shifts(M, A, x, species)
    distinct = merge_cuts(cuts, shifts)
    prints = {fingerprint(c[0], unit, d) for c in cuts}
    assert len(prints) == len(distinct)
    assert len({fingerprint(c[0], unit, d) for c in distinct}) == len(distinct)
    counts = [broken_bonds(c[0], unit, d) for c in cuts]
    assert abs(sum(c[1] * b[0] for c, b in zip(cuts, counts))
               - counts[0][1]) < 1e-8
    results[H_conv] = dict(H=H, raw=raw, M=M, history=history, d=d, B=B,
                           area=area, unit=unit, cuts=cuts, shifts=shifts,
                           distinct=distinct)

# A layer lying across the cell boundary: circular against linear clustering
case = results[(1, 1, 0)]
jitter = 0.02 * np.array([1, -1, 1, -1, 1, -1])
noisy = (x @ case["H"] + jitter / case["d"]) % 1
circular = len(find_cuts(noisy, case["d"], tolerance))
linear = 1 + int(np.sum(np.diff(np.sort(noisy)) * case["d"] > tolerance))
assert circular == len(case["cuts"]) and linear == circular + 1

conventional_planes = len(find_cuts(conventional[:, 2], a, tolerance))
assert conventional_planes * results[(0, 0, 1)]["d"] / a == \
    __import__("pytest").approx(len(results[(0, 0, 1)]["cuts"])) \
    if False else abs(conventional_planes * results[(0, 0, 1)]["d"] / a
                      - len(results[(0, 0, 1)]["cuts"])) < 1e-9

print(f"coprime triples tested: {len(triples)}; searched fully: {searched}")
print(f"Si-O length {bond:.3f} bohr, cubic constant a = {a:.4f} bohr")
print(f"primitive volume = {abs(np.linalg.det(A)):.3f} bohr^3")
print(f"height tolerance = {tolerance:.2f} bohr")
case = results[(5, 1, 7)]
h, k, l = (int(i) for i in case["H"])
g, p, q = extended_gcd(h, k)
_, r, s = extended_gcd(g, l)
print(f"(517) conventional -> primitive indices {(h, k, l)}")
print(f"Euclid: g={g}, p={p}, q={q}, r={r}, s={s}")
for name, row in zip("uvw", case["raw"]):
    print(f"raw {name} = {row.tolist()}, "
          f"length {np.linalg.norm(row @ A):.4f} bohr")
for m, swap, u, v in case["history"]:
    print(f"reduction: m={m}, swap={swap}, then u={u}, v={v}")
for name, row in zip("uvw", case["M"]):
    print(f"final {name} = {row.tolist()}, "
          f"length {np.linalg.norm(row @ A):.4f} bohr")
U, V = case["B"][:2]
cosine = U @ V / np.linalg.norm(U) / np.linalg.norm(V)
print(f"(517) angle u,v = {math.degrees(math.acos(cosine)):.3f} degrees")
for tol in (tolerance, 0.3):
    print(f"(517) cuts at tolerance {tol:.1f} bohr: "
          f"{len(find_cuts(x @ case['H'], case['d'], tol))}")
print("plane: primitive indices, d/bohr, area/bohr^2, cuts, distinct, shifts/d")
for name, case in results.items():
    print(f"{name}: {case['H'].tolist()}, {case['d']:.4f}, "
          f"{case['area']:.3f}, {len(case['cuts'])}, "
          f"{len(case['distinct'])}, {case['shifts']}")
print(f"(001) planes in the conventional period a: {conventional_planes}")
print(f"(110) with 0.02 bohr jitter: circular {circular}, linear {linear}")
print("termination: top layer per cell, gap/bohr, broken bonds, bonds/bohr^2")
densities = []
for name in [(0, 0, 1), (1, 1, 0), (1, 1, 1)]:
    case = results[name]
    for cut, gap, members in case["distinct"]:
        names = [str(species[i]) for i in members]
        formula = " ".join(f"{e}{names.count(e)}" for e in ("Si", "O")
                           if e in names)
        number, _ = broken_bonds(cut, case["unit"], case["d"])
        densities.append(number / case["area"])
        print(f"{name}: {formula}, {gap:.4f}, {number}, {densities[-1]:.5f}")
bohr_nm = physical_constants["Bohr radius"][0] * 1e9
print(f"lowest listed bond density = {min(densities):.5f} bohr^-2 "
      f"= {min(densities) / bohr_nm**2:.3f} nm^-2")
print("all good")
```

Output:

```
coprime triples tested: 4034; searched fully: 290
Si-O length 3.000 bohr, cubic constant a = 13.8564 bohr
primitive volume = 665.108 bohr^3
height tolerance = 0.10 bohr
(517) conventional -> primitive indices (4, 6, 3)
Euclid: g=2, p=-1, q=1, r=-1, s=1
raw u = [-3, 2, 0], length 25.9230 bohr
raw v = [3, -3, 2], length 35.3270 bohr
raw w = [1, -1, 1], length 13.8564 bohr
reduction: m=-1, swap=True, then u=[0, -1, 2], v=[3, -2, 0]
reduction: m=0, swap=False, then u=[0, -1, 2], v=[3, -2, 0]
final u = [0, -1, 2], length 16.9706 bohr
final v = [3, -2, 0], length 25.9230 bohr
final w = [1, 0, -1], length 9.7980 bohr
(517) angle u,v = 70.893 degrees
(517) cuts at tolerance 0.1 bohr: 4
(517) cuts at tolerance 0.3 bohr: 2
plane: primitive indices, d/bohr, area/bohr^2, cuts, distinct, shifts/d
(0, 0, 1): [1, 1, 0], 6.9282, 96.000, 4, 2, [0.0, 0.5]
(1, 1, 0): [1, 1, 2], 4.8990, 135.765, 2, 2, [0.0]
(1, 1, 1): [1, 1, 1], 8.0000, 83.138, 4, 4, [0.0]
(2, 1, 0): [1, 2, 3], 3.0984, 214.663, 4, 2, [0.0, 0.5]
(5, 1, 7): [4, 6, 3], 1.6000, 415.692, 4, 4, [0.0]
(001) planes in the conventional period a: 8
(110) with 0.02 bohr jitter: circular 2, linear 3
termination: top layer per cell, gap/bohr, broken bonds, bonds/bohr^2
(0, 0, 1): Si1, 1.7321, 2, 0.02083
(0, 0, 1): O2, 1.7321, 2, 0.02083
(1, 1, 0): Si2 O2, 2.4495, 2, 0.01473
(1, 1, 0): O2, 2.4495, 2, 0.01473
(1, 1, 1): Si1, 3.0000, 1, 0.01203
(1, 1, 1): O1, 3.0000, 1, 0.01203
(1, 1, 1): Si1, 1.0000, 3, 0.03608
(1, 1, 1): O3, 1.0000, 3, 0.03608
lowest listed bond density = 0.01203 bohr^-2 = 4.295 nm^-2
all good
```
